# Quadratic depth dependence of implant lateral variance from seven moments: a program that tests the result

```python
"""
Result under test: the local lateral variance of an implant,
    s(x) = a0 + a1*t + a2*t**2,   t = (x - mean depth)/(depth standard deviation),
follows from seven moments:
    a2 = (M2 - m02 - skew*M1)/(kurt - 1 - skew**2)
    a1 = M1 - skew*a2,   a0 = m02 - a2
where m02 = <y^2>, M1 = <t y^2>, M2 = <t^2 y^2>; y is one lateral coordinate,
skew = <t^3>, kurt = <t^4>. For a non-quadratic s(x) this is the dose-weighted
least-squares parabola. Lengths are in nm and energies in eV.
The example is a binary-collision simulation of boron in amorphous silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.stats import beta as beta_distribution


def get_moments(x, y2, weight=None):
    """Mean, sd, skew, kurt of depth; then m02, m12, m22."""
    w = np.ones(len(x)) if weight is None else weight
    w = w / w.sum()
    mean = np.sum(w * x)
    d = x - mean
    sd = np.sqrt(np.sum(w * d**2))
    return np.array([mean, sd, np.sum(w * d**3) / sd**3,
                     np.sum(w * d**4) / sd**4, np.sum(w * y2),
                     np.sum(w * d * y2), np.sum(w * d**2 * y2)])


def parabola(moments):
    mean, sd, skew, kurt, m02, m12, m22 = moments
    first, second = m12 / sd, m22 / sd**2
    a2 = (second - m02 - skew * first) / (kurt - 1 - skew**2)
    return np.array([m02 - a2, first - skew * a2, a2])


def depth_coefficients(moments):
    mean, sd = moments[:2]
    a0, a1, a2 = parabola(moments)
    c2 = a2 / sd**2
    return np.array([a0 - a1 * mean / sd + c2 * mean**2,
                     a1 / sd - 2 * mean * c2, c2])


def local_variance(moments, depth):
    c0, c1, c2 = depth_coefficients(moments)
    return c0 + c1 * depth + c2 * depth**2


def diffuse_moments(moments, v):
    mean, sd, skew, kurt, m02, m12, m22 = moments
    new_sd = np.sqrt(sd**2 + v)
    fourth = kurt * sd**4 + 6 * v * sd**2 + 3 * v**2
    return np.array([mean, new_sd, skew * sd**3 / new_sd**3,
                     fourth / new_sd**4, m02 + v, m12,
                     m22 + v * (sd**2 + m02) + v**2])


# Known parabola, skewed depth density and non-Gaussian (Laplace) lateral density.
known = np.array([5200.0, -18.0, 0.04])
node, node_weight = np.polynomial.legendre.leggauss(40)
unit_depth = (node + 1) / 2
x_known = 400 * unit_depth
w_known = node_weight * beta_distribution.pdf(unit_depth, 5, 3)
s_known = known[0] + known[1] * x_known + known[2] * x_known**2
u, u_weight = np.polynomial.laguerre.laggauss(12)
y_known = np.sqrt(s_known / 2)[:, None] * u[None, :]
joint_weight = w_known[:, None] * u_weight[None, :]
x_joint = np.broadcast_to(x_known[:, None], y_known.shape)
recovered = depth_coefficients(get_moments(
    x_joint.ravel(), y_known.ravel()**2, joint_weight.ravel()))
assert np.allclose(recovered, known, rtol=1e-8, atol=0)

# A two-depth profile cannot determine a parabola.
two = get_moments(np.array([100.0, 250.0]), np.ones(2), np.array([0.3, 0.7]))
assert abs(two[3] - 1 - two[2]**2) < 1e-11

# A positive local variance can have a fitted parabola that turns negative.
k_exp = 1.5
t_gauss, w_gauss = np.polynomial.hermite_e.hermegauss(50)
mom_exp = get_moments(t_gauss, np.exp(-k_exp * t_gauss), w_gauss)
fitted_minimum = local_variance(mom_exp, 1 / k_exp)
assert np.isclose(fitted_minimum, np.exp(k_exp**2 / 2) * (1 - k_exp**2) / 2,
                  rtol=1e-8)
assert fitted_minimum < 0
b0, b1, b2 = parabola(mom_exp)
assert np.isclose(-b1 / (2 * b2), 1 / k_exp, rtol=1e-8)

# Ion and target data.
Z_ION, Z_TARGET = 5, 14
MASS_ION, MASS_TARGET = 11.009, 28.086       # atomic mass units
ATOM_DENSITY = 50.0                          # atoms/nm^3
ION_ENERGY, STOP_ENERGY = 30000.0, 20.0      # eV
bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
screen_length = 0.8854 * bohr / (Z_ION**0.23 + Z_TARGET**0.23)
eps_per_ev = (screen_length * MASS_TARGET
              / ((MASS_ION + MASS_TARGET) * Z_ION * Z_TARGET * coulomb))
flight = ATOM_DENSITY**(-1 / 3)
impact_max = flight / np.sqrt(np.pi) / screen_length
mass_ratio = MASS_ION / MASS_TARGET
transfer = 4 * MASS_ION * MASS_TARGET / (MASS_ION + MASS_TARGET)**2
speed_factor = np.sqrt(const.m_e / (MASS_ION * const.atomic_mass * rydberg))
electronic = (8 * np.pi * coulomb * bohr * Z_ION**(7 / 6) * Z_TARGET
              / (Z_ION**(2 / 3) + Z_TARGET**(2 / 3))**1.5
              * speed_factor * ATOM_DENSITY)  # dE/dx = electronic*sqrt(E)


def universal_screening(r):
    return (0.1818 * np.exp(-3.2 * r) + 0.5099 * np.exp(-0.9423 * r)
            + 0.2802 * np.exp(-0.4028 * r) + 0.02817 * np.exp(-0.2016 * r))


def half_angle_sine_squared(eps, impact, screening):
    """Quadrature of the classical centre-of-mass scattering angle."""
    eps, impact = np.broadcast_arrays(eps, impact)
    low, high = impact.astype(float).copy(), impact + 1.01 / eps
    for _ in range(70):
        middle = (low + high) / 2
        inside = middle**2 - middle * screening(middle) / eps < impact**2
        low = np.where(inside, middle, low)
        high = np.where(inside, high, middle)
    closest = high
    z, zw = np.polynomial.legendre.leggauss(32)
    angle = (z + 1) * np.pi / 4
    inverse = np.sin(angle)
    r0, e, b = closest[..., None], eps[..., None], impact[..., None]
    radial = 1 - inverse * screening(r0 / inverse) / (r0 * e) \
        - (b * inverse / r0)**2
    integral = np.sum(zw * np.pi / 4 * np.cos(angle) / np.sqrt(radial), axis=-1)
    theta = np.pi - 2 * impact / closest * integral
    return np.clip(np.sin(theta / 2)**2, 0, 1)


# Pure Coulomb scattering and the universal nuclear-stopping fit test the quadrature.
test_eps = np.array([0.1, 1.0, 5.0])
test_b = np.array([0.3, 0.7, 0.2])
assert np.allclose(
    half_angle_sine_squared(test_eps, test_b, lambda r: np.ones_like(r)),
    1 / (1 + (2 * test_eps * test_b)**2), rtol=1e-6)
q_test = np.linspace(0, 1, 401)
b_test = 15 * q_test**2
sine_test = half_angle_sine_squared(test_eps[:, None], b_test[None, :],
                                    universal_screening)
reduced_stop = test_eps * simpson(sine_test * 4 * 15**2 * q_test**3,
                                  x=q_test, axis=1)
stop_fit = np.log(1 + 1.1383 * test_eps) / (
    2 * (test_eps + 0.01321 * test_eps**0.21226 + 0.19593 * test_eps**0.5))
assert np.allclose(reduced_stop, stop_fit, rtol=0.05)  # accuracy of the fit

N_EPS, N_Q = 121, 121
log_eps = np.linspace(np.log(1e-3), np.log(10), N_EPS)
log_step = log_eps[1] - log_eps[0]
q_grid = np.linspace(0, 1, N_Q)
table = half_angle_sine_squared(np.exp(log_eps)[:, None],
                                (impact_max * q_grid**2)[None, :],
                                universal_screening).ravel()


def implant(number, stopping_factor, rng):
    """Final coordinates of retained ions and fraction lost through the surface."""
    position = np.zeros((3, number))
    direction = np.zeros((3, number))
    direction[2] = 1
    energy = np.full(number, ION_ENERGY)
    finished, escaped = [], 0
    while energy.size:
        position += direction * flight
        energy -= stopping_factor * electronic * np.sqrt(energy) * flight
        row = (np.log(energy * eps_per_ev) - log_eps[0]) / log_step
        i = row.astype(int)
        row -= i
        col = np.sqrt(np.sqrt(rng.random(energy.size))) * (N_Q - 1)
        j = np.minimum(col.astype(int), N_Q - 2)
        col -= j
        k = i * N_Q + j
        sine2 = ((1 - row) * ((1 - col) * table[k] + col * table[k + 1])
                 + row * ((1 - col) * table[k + N_Q] + col * table[k + N_Q + 1]))
        cosine = 1 - 2 * sine2
        norm = np.sqrt(1 + 2 * mass_ratio * cosine + mass_ratio**2)
        cos_lab = (cosine + mass_ratio) / norm
        sin_lab = 2 * np.sqrt(sine2 * (1 - sine2)) / norm
        energy *= 1 - transfer * sine2
        azimuth = 2 * np.pi * rng.random(energy.size)
        p, q = sin_lab * np.cos(azimuth), sin_lab * np.sin(azimuth)
        a, b, c = direction
        sign = np.copysign(1.0, c)
        g = -1 / (sign + c)
        h = a * b * g
        direction = np.array([
            cos_lab * a + p * (1 + sign * a * a * g) + q * h,
            cos_lab * b + p * sign * h + q * (sign + b * b * g),
            cos_lab * c - p * sign * a - q * b])
        direction /= np.sqrt(np.sum(direction**2, axis=0))
        outside = position[2] < 0
        stopped = (energy < STOP_ENERGY) & ~outside
        done = outside | stopped
        if done.any():
            escaped += outside.sum()
            finished.append(position[:, stopped])
            position, direction = position[:, ~done], direction[:, ~done]
            energy = energy[~done]
    return np.concatenate(finished, axis=1), escaped / number


rng = np.random.default_rng(2718)
N_IONS = 16000
cloud, lost = implant(N_IONS, 1.0, rng)
order = rng.permutation(cloud.shape[1])
y, z, x = cloud[:, order]
y2 = (y**2 + z**2) / 2                       # mean over equivalent lateral axes
mom = get_moments(x, y2)
mean, sd, skew, kurt, m02, m12, m22 = mom
coef = parabola(mom)
raw = depth_coefficients(mom)
t = (x - mean) / sd
fit_at_ions = local_variance(mom, x)

# Lateral symmetry, within five standard errors.
for sample in (y, z, t * y, t * z, y**2 - z**2):
    assert abs(sample.mean()) < 5 * sample.std() / np.sqrt(len(x))

# Direct regression on ions tests the least-squares claim and depth conversion.
design = np.column_stack([np.ones_like(x), x / 100, (x / 100)**2])
regression = np.linalg.lstsq(design, y2, rcond=None)[0]
assert np.allclose(regression / np.array([1, 100, 10000]), raw, rtol=1e-7,
                   atol=1e-9)
determinant = kurt - 1 - skew**2
assert np.isclose(determinant, np.mean((t**2 - 1 - skew * t)**2), rtol=1e-9)

# Explicit Gaussian broadening of every ion tests the transformed moments.
v_test = 400.0
noise, noise_weight = np.polynomial.hermite_e.hermegauss(3)
noise_weight /= noise_weight.sum()
x_wide, y2_wide, w_wide = [], [], []
for dx, wx in zip(noise * np.sqrt(v_test), noise_weight):
    for dy, wy in zip(noise * np.sqrt(v_test), noise_weight):
        x_wide.append(x + dx)
        y2_wide.append(((y + dy)**2 + (z + dy)**2) / 2)
        w_wide.append(np.full(len(x), wx * wy))
x_wide, y2_wide, w_wide = map(np.concatenate, (x_wide, y2_wide, w_wide))
root_w = np.sqrt(w_wide)
wide_design = np.column_stack([np.ones_like(x_wide), x_wide / 100,
                              (x_wide / 100)**2])
wide_fit = np.linalg.lstsq(wide_design * root_w[:, None], y2_wide * root_w,
                           rcond=None)[0]
# Terms linear in the shared lateral shift average to zero; its square averages to v_test.
assert np.allclose(wide_fit / np.array([1, 100, 10000]),
                   depth_coefficients(diffuse_moments(mom, v_test)),
                   rtol=1e-7, atol=1e-9)

# Sampling errors from independent groups.
groups = np.array_split(np.arange(len(x)), 20)
group_coef = np.array([parabola(get_moments(x[g], y2[g])) for g in groups])
coef_error = group_coef.std(axis=0, ddof=1) / np.sqrt(len(groups))

# The next orthogonal polynomial estimates the leading omitted depth dependence.
basis = np.column_stack([np.ones_like(t), t, t**2])
p3 = t**3 - basis @ np.linalg.lstsq(basis, t**3, rcond=None)[0]
p3_norm = np.sqrt(np.mean(p3**2))
cubic = np.mean(y2 * p3) / p3_norm
cubic_error = np.std((y2 - fit_at_ions) * p3) / p3_norm / np.sqrt(len(x))
actual_kurt = np.mean((y**4 + z**4) / 2) / m02**2
gaussian_kurt = 3 * np.mean(fit_at_ions**2) / m02**2

print("Boron in amorphous silicon; lateral values are per axis")
print(f"Ion energy: {ION_ENERGY/1000:.0f} keV; simulated ions: {N_IONS}")
print(f"Atomic density: {ATOM_DENSITY:.0f} nm^-3; stop energy: {STOP_ENERGY:.0f} eV")
print(f"Ion mass: {MASS_ION:.3f} u; target mass: {MASS_TARGET:.3f} u")
print(f"Retained ions: {len(x)}; lost through surface: {100*lost:.2f} %")
print(f"Mean depth: {mean:.2f} nm; depth sd: {sd:.2f} nm")
print(f"Depth skewness: {skew:.4f}; kurtosis: {kurt:.4f}")
print(f"m02: {m02:.2f} nm^2; mean lateral sd: {np.sqrt(m02):.2f} nm")
print(f"m12: {m12:.1f} nm^3; m22: {m22:.1f} nm^4")
print(f"M1: {m12/sd:.2f} nm^2; M2: {m22/sd**2:.2f} nm^2")
print(f"Denominator kurt-1-skew^2: {determinant:.4f}")
for name, value, error in zip(("a0", "a1", "a2"), coef, coef_error):
    print(f"{name}: {value:.2f} nm^2; standard error: {error:.2f} nm^2")
print(f"c0: {raw[0]:.3f} nm^2; c1: {raw[1]:.5f} nm; c2: {raw[2]:.7f}")
depth_grid = np.linspace(0, x.max(), 5001)
curve = local_variance(mom, depth_grid)
print(f"Deepest ion: {x.max():.1f} nm")
print(f"Lowest parabola value from surface to deepest ion: {curve.min():.1f} nm^2 at {depth_grid[curve.argmin()]:.1f} nm")
print(f"4*a0*a2-a1^2: {4*coef[0]*coef[2]-coef[1]**2:.1f} nm^4")
check_depth = mean + sd * np.array([-1.5, 0, 1.5])
check_value = local_variance(mom, check_depth)
for depth, value in zip(check_depth, check_value):
    label = f"{np.sqrt(value):.2f} nm" if value >= 0 else "not real"
    print(f"Depth {depth:.1f} nm: variance {value:.1f} nm^2; sd {label}")
print("Depth bins in t: ions, counted variance +/- error, parabola mean (nm^2)")
for left, right in zip((-2.5, -1.5, -0.5, 0.5, 1.5), (-1.5, -0.5, 0.5, 1.5, 2.5)):
    chosen = (t >= left) & (t < right)
    count = chosen.sum()
    if count > 1:
        error = y2[chosen].std(ddof=1) / np.sqrt(count)
        print(f"[{left:.1f},{right:.1f}): {count}, {y2[chosen].mean():.1f}"
              f" +/- {error:.1f}, {fit_at_ions[chosen].mean():.1f}")
print(f"Rms depth variation of parabola: {100*fit_at_ions.std()/m02:.2f} % of m02")
print(f"Cubic term rms: {100*abs(cubic)/m02:.2f} % of m02;"
      f" standard error {100*cubic_error/m02:.2f} %")
print(f"Lateral kurtosis: simulated {actual_kurt:.3f}; local Gaussian {gaussian_kurt:.3f}")


def show_case(label, moments, depths):
    values = local_variance(moments, depths)
    print(f"{label}: {values[0]:.1f}, {values[1]:.1f}, {values[2]:.1f} nm^2")


print("Neglected effects: values of the refitted parabola at the three depths above")
DIFFUSIVITY, ANNEAL_TIME = 1.5e-14, 10.0     # rough cm^2/s near 1000 C; s
ordinary_v = 2 * DIFFUSIVITY * ANNEAL_TIME * 1e14
print(f"Rough diffusivity: {DIFFUSIVITY:.1e} cm^2/s; time: {ANNEAL_TIME:.0f} s")
print(f"Ordinary diffusion variance: {ordinary_v:.1f} nm^2")
show_case("Ordinary diffusion", diffuse_moments(mom, ordinary_v), check_depth)
print(f"Illustrative enhanced diffusion length: {np.sqrt(v_test):.1f} nm")
show_case("Enhanced diffusion", diffuse_moments(mom, v_test), check_depth)
TAIL_SHARE, TAIL_STRETCH = 0.03, 1.8          # illustrative channelled tail
tail_weight = np.concatenate([np.full(len(x), 1 - TAIL_SHARE),
                              np.full(len(x), TAIL_SHARE)])
tail_mom = get_moments(np.concatenate([x, TAIL_STRETCH * x]),
                       np.concatenate([y2, y2]), tail_weight)
print(f"Illustrative tail: {100*TAIL_SHARE:.0f} % of ions, lateral positions unchanged, depths times {TAIL_STRETCH:.1f}")
show_case("Channelled tail", tail_mom, check_depth)
print(f"Kurtosis with channelled tail: {tail_mom[3]:.3f}")
TILT = 7.0
angle = np.deg2rad(TILT)
tilt_x = x * np.cos(angle) - y * np.sin(angle)
tilt_y = x * np.sin(angle) + y * np.cos(angle)
tilt_share = np.corrcoef(tilt_x, tilt_y)[0, 1]**2
print(f"Tilt {TILT:.0f} deg: mean lateral shift {tilt_y.mean():.2f} nm")
print(f"Tilt: linear mean-shift share of lateral variance {100*tilt_share:.3f} %")
STOP_FACTOR = 1.3
other, other_lost = implant(8000, STOP_FACTOR, rng)
other_mom = get_moments(other[2], (other[0]**2 + other[1]**2) / 2)
print(f"Electronic stopping times {STOP_FACTOR:.1f}: mean depth {other_mom[0]:.2f} nm,"
      f" m02 {other_mom[4]:.1f} nm^2")
show_case("Stronger stopping, at its own t=-1.5,0,1.5", other_mom,
          other_mom[0] + other_mom[1] * np.array([-1.5, 0, 1.5]))
print("OK")
```

Printed output:

```
Boron in amorphous silicon; lateral values are per axis
Ion energy: 30 keV; simulated ions: 16000
Atomic density: 50 nm^-3; stop energy: 20 eV
Ion mass: 11.009 u; target mass: 28.086 u
Retained ions: 15756; lost through surface: 1.52 %
Mean depth: 132.84 nm; depth sd: 50.58 nm
Depth skewness: -0.2111; kurtosis: 2.5763
m02: 3232.32 nm^2; mean lateral sd: 56.85 nm
m12: -18583.5 nm^3; m22: 7731546.5 nm^4
M1: -367.40 nm^2; M2: 3022.00 nm^2
Denominator kurt-1-skew^2: 1.5317
a0: 3420.27 nm^2; standard error: 28.07 nm^2
a1: -407.08 nm^2; standard error: 23.99 nm^2
a2: -187.95 nm^2; standard error: 17.23 nm^2
c0: 3192.975 nm^2; c1: 11.47018 nm; c2: -0.0734645
Deepest ion: 286.7 nm
Lowest parabola value from surface to deepest ion: 442.7 nm^2 at 286.7 nm
4*a0*a2-a1^2: -2737120.1 nm^4
Depth 57.0 nm: variance 3608.0 nm^2; sd 60.07 nm
Depth 132.8 nm: variance 3420.3 nm^2; sd 58.48 nm
Depth 208.7 nm: variance 2386.7 nm^2; sd 48.85 nm
Depth bins in t: ions, counted variance +/- error, parabola mean (nm^2)
[-2.5,-1.5): 1271, 3453.6 +/- 87.0, 3506.0
[-1.5,-0.5): 3456, 3690.4 +/- 56.9, 3622.1
[-0.5,0.5): 5737, 3395.1 +/- 40.3, 3399.0
[0.5,1.5): 4347, 2813.0 +/- 37.8, 2865.4
[1.5,2.5): 876, 2219.5 +/- 69.4, 2077.7
Rms depth variation of parabola: 13.45 % of m02
Cubic term rms: 1.95 % of m02; standard error 0.65 %
Lateral kurtosis: simulated 2.755; local Gaussian 3.054
Neglected effects: values of the refitted parabola at the three depths above
Rough diffusivity: 1.5e-14 cm^2/s; time: 10 s
Ordinary diffusion variance: 30.0 nm^2
Ordinary diffusion: 3638.9, 3446.2, 2435.7 nm^2
Illustrative enhanced diffusion length: 20.0 nm
Enhanced diffusion: 4006.1, 3777.3, 2984.2 nm^2
Illustrative tail: 3 % of ions, lateral positions unchanged, depths times 1.8
Channelled tail: 3672.6, 3285.7, 2769.8 nm^2
Kurtosis with channelled tail: 4.214
Tilt 7 deg: mean lateral shift 16.61 nm
Tilt: linear mean-shift share of lateral variance 0.049 %
Electronic stopping times 1.3: mean depth 119.25 nm, m02 2388.1 nm^2
Stronger stopping, at its own t=-1.5,0,1.5: 2791.2, 2562.3, 1549.6 nm^2
OK
```
